\section*{Bragg–Williams theory of L1₂ ordering and its latent heat}

\section{The problem}

An alloy A$_3$B occupies a rigid fcc lattice. Nearest neighbours interact with pair energies $E_{AA}$, $E_{BB}$ and $E_{AB}$, and
\begin{equation}
V=E_{AA}+E_{BB}-2E_{AB}>0,
\end{equation}
so unlike neighbours are favoured. The fcc lattice consists of four interpenetrating simple cubic sublattices. In perfect L1$_2$ order, B fills one of them, called $\beta$, and A fills the other three, called $\alpha$. Let the fractions of sites occupied by B be
\begin{equation}
c_\beta=\frac{1+3\eta}{4},\qquad c_\alpha=\frac{1-\eta}{4},\qquad -\tfrac13\le\eta\le1 .
\end{equation}
The mean B fraction is $\frac14c_\beta+\frac34c_\alpha=\frac14$ for every $\eta$. Disorder is $\eta=0$ and perfect order is $\eta=1$.

Use the Bragg--Williams approximation, in which site occupations are statistically independent. With the composition held uniform at $1/4$, is the ordering transition continuous or first order, and which term decides this? Find the transition temperature $T_t$, the jump of $\eta$ and the latent heat per atom. Evaluate them for $E_{AA}=-0.0100$, $E_{BB}=-0.0120$ and $E_{AB}=-0.0125$ hartree. Finally, decide what changes if the alloy may separate into phases of different composition.

\section{A tempting solution}

\subsection{The free energy}

A bond whose ends carry B with probabilities $p$ and $q$ has mean energy
\begin{align}
&E_{AA}(1-p)(1-q)+E_{BB}\,pq+E_{AB}[p(1-q)+q(1-p)]\nonumber\\
&\qquad=E_{AA}+(E_{AB}-E_{AA})(p+q)+V\,pq .
\end{align}
Summed over bonds, $p+q$ gives twelve times the number of B atoms, which is fixed. Only $Vpq$ depends on order.

There are six bonds per atom. The $\beta$ sites are a quarter of all sites, and each has twelve $\alpha$ neighbours, which makes three $\alpha\beta$ bonds per atom. The other three are $\alpha\alpha$ bonds. Up to a constant, the energy per atom is
\begin{equation}
u=3V c_\alpha(c_\beta+c_\alpha)
=3V\,\frac{1-\eta}{4}\,\frac{2+2\eta}{4}
=\frac{3V}{8}(1-\eta^2).
\end{equation}

With $m(c)=c\ln c+(1-c)\ln(1-c)$, the mixing entropy per atom, in units of $k$, is
\begin{equation}
\sigma(\eta)=-\tfrac34 m(c_\alpha)-\tfrac14 m(c_\beta).
\end{equation}
Since $m'(c)=\ln[c/(1-c)]$, $dc_\alpha/d\eta=-\frac14$ and $dc_\beta/d\eta=\frac34$,
\begin{equation}
\frac{d\sigma}{d\eta}=\frac{3}{16}\,[m'(c_\alpha)-m'(c_\beta)]=-\frac{3}{16}L(\eta).
\end{equation}
Inserting $1-c_\alpha=(3+\eta)/4$ and $1-c_\beta=3(1-\eta)/4$ gives
\begin{equation}
L=\ln\frac{c_\beta(1-c_\alpha)}{c_\alpha(1-c_\beta)}
=\ln\frac{(1+3\eta)(3+\eta)}{3(1-\eta)^2}.
\label{eq:L}
\end{equation}
Define the entropy lost on ordering, $S(\eta)=\sigma(0)-\sigma(\eta)=\frac{3}{16}\int_0^\eta L\,d\eta'$. The free energy relative to disorder is then
\begin{equation}
\Delta f=-\frac38V\eta^2+kT\,S(\eta).
\label{eq:f}
\end{equation}

\subsection{Expansion to fourth order}

Write $L=\ln(1+3\eta)+\ln(1+\eta/3)-2\ln(1-\eta)$ and expand each logarithm:
\begin{equation}
L=\frac{16}{3}\eta-\frac{32}{9}\eta^2+\frac{784}{81}\eta^3-\frac{1600}{81}\eta^4+\cdots .
\end{equation}
Integration and multiplication by $3/16$ give
\begin{equation}
S=\frac12\eta^2-\frac29\eta^3+\frac{49}{108}\eta^4-\frac{20}{27}\eta^5+\cdots .
\label{eq:series}
\end{equation}
It is tempting to stop at the first positive stabilizing term:
\begin{equation}
\Delta f\approx A\eta^2-B\eta^3+C\eta^4,
\end{equation}
where $A=\frac12(kT-\frac34V)$, $B=\frac29kT$ and $C=\frac{49}{108}kT$.
At a first-order transition the ordered minimum has $\Delta f=0$ and $\Delta f'=0$ at $\eta\ne0$. Dividing these conditions by $\eta^2$ and $\eta$ respectively,
\begin{equation}
A-B\eta+C\eta^2=0,\qquad 2A-3B\eta+4C\eta^2=0 .
\end{equation}
Subtracting twice the first from the second leaves $-B\eta+2C\eta^2=0$. Hence
\begin{equation}
\eta=\frac{B}{2C}=\frac{12}{49}\approx0.245,\qquad
A=\frac{B^2}{4C}=\frac{4}{147}kT .
\end{equation}
The second result means $kT(1-\frac{8}{147})=\frac34V$, or $kT\approx0.793V$. The energy difference between the phases would be $\frac38V(12/49)^2\approx0.0225V$.

\section{Where it fails}

The free energy~\eqref{eq:f} is correct within the model. The fault is the truncation. At $\eta=12/49$, the ratio of the first omitted term to the last retained one has magnitude
\begin{equation}
\frac{20/27}{49/108}\,\eta=\frac{80}{49}\cdot\frac{12}{49}\approx0.40 .
\end{equation}
The omitted term is negative and favours order. At the supposed transition the retained terms cancel to zero, so a correction of this size cannot be neglected.

Adding a few more terms is not a safe repair. The series of $\ln(1+3\eta)$ diverges for $|\eta|>1/3$, where the entropy itself remains perfectly regular for positive $\eta$. If the true minimum lies beyond $1/3$, the Taylor series about disorder does not converge there. The expansion gives the correct curvature and cubic coefficient at $\eta=0$, but the size of the jump needs the full entropy.

\section{The solution with the full entropy}

\subsection{A criterion for the transition}

Factor $\eta^2$ out of equation~\eqref{eq:f}:
\begin{equation}
\Delta f=\frac38kT\,\eta^2\left[g(\eta)-\frac{V}{kT}\right],\qquad
g(\eta)=\frac{8S(\eta)}{3\eta^2}.
\label{eq:g}
\end{equation}
An ordered state beats disorder when $V/kT>g(\eta)$. On cooling, $V/kT$ rises, and it first meets $g$ at the minimum of $g$. Therefore
\begin{equation}
\frac{V}{kT_t}=\min_\eta g(\eta).
\end{equation}
Equivalently, $kT_t$ is the largest ratio of energy gained, $\frac38V\eta^2$, to entropy lost, $S$.

From equation~\eqref{eq:series}, near disorder
\begin{equation}
g=\frac43-\frac{16}{27}\eta+\frac{98}{81}\eta^2+\cdots .
\end{equation}
The linear term comes from the cubic term of $\Delta f$. It makes $g$ fall below $4/3$ at small positive $\eta$, so the minimum lies away from $\eta=0$. The transition therefore occurs above the temperature $kT_s=\frac34V$ at which disorder loses its local stability, and it has a finite jump.

\subsection{There is one minimum}

Differentiate $g$, using $S'=\frac{3}{16}L$:
\begin{equation}
g'=\frac83\left[\frac{3L}{16\eta^2}-\frac{2S}{\eta^3}\right]
=\frac{D}{2\eta^3},\qquad D=\eta L-\frac{32}{3}S .
\end{equation}
The derivatives of $D$ are
\begin{equation}
D'=L+\eta L'-2L=\eta L'-L,\qquad D''=\eta L'' ,
\end{equation}
with
\begin{equation}
L''=-\frac{9}{(1+3\eta)^2}-\frac{1}{(3+\eta)^2}+\frac{2}{(1-\eta)^2}.
\end{equation}
Each term of $L''$ increases with $\eta$. Its value is $-64/9$ at $\eta=0$, and it tends to $+\infty$ at $\eta=1$, so it changes sign once for positive $\eta$. Starting from $D'(0)=0$, the function $D'$ first falls and then rises. It ends positive, because $\eta L'$ grows as $2/(1-\eta)$ while $L$ grows only logarithmically. Thus $D'$ has one positive zero. The same reasoning applies to $D$: it starts at zero, falls, then rises to $+\infty$, since $L$ diverges while $S$ stays finite. Its single positive zero $\eta_t$ is the minimum of $g$ for $\eta>0$.

For negative $\eta$, $L''<-64/9$, so $L$ is concave and lies below its tangent $16\eta/3$. Then
\begin{equation}
S(\eta)=-\frac{3}{16}\int_\eta^0L\,d\eta'>\frac12\eta^2,
\end{equation}
which means $g>4/3$. No state with $\eta<0$ competes with disorder at or above $T_s$.

\subsection{Removing the cubic term}

To test the role of the cubic term, remove it alone from $\Delta f$ by replacing $S$ with $S+\frac29\eta^3$. Define
\begin{equation}
R=L-\frac{16}{3}\eta+\frac{32}{9}\eta^2,\qquad
S+\frac29\eta^3=\frac12\eta^2+\frac{3}{16}\int_0^\eta R\,d\eta' .
\end{equation}
Here $R(0)=R'(0)=0$, and $R''=L''+64/9$ has the sign of $\eta$. So $R$ also has the sign of $\eta$, and its integral from $0$ to $\eta$ is positive on both sides. The modified $g$ exceeds $4/3$ everywhere except at $\eta=0$. On cooling through $T_s$, the region where order wins opens from $\eta=0$, and the order parameter grows continuously. In this model the cubic term is what makes the transition first order, although it does not fix the size of the jump by itself.

\subsection{The jump and the latent heat}

The condition $D=0$ reads
\begin{equation}
\eta_tL(\eta_t)=\frac{32}{3}S(\eta_t).
\end{equation}
Bisection gives $\eta_t=0.4636$, which indeed lies outside the radius $1/3$. There $L=2.2610$. Replacing $S$ in $g$ by $3\eta_tL/32$ gives
\begin{equation}
\frac{V}{kT_t}=\frac{L(\eta_t)}{4\eta_t}=\frac{2.2610}{4\times0.4636}=1.219,\qquad kT_t=0.820V .
\end{equation}
This also satisfies the stationarity condition $4V\eta/kT=L$ obtained from $\Delta f'=0$. Direct minimization of the free energy over $\eta$ gives the same transition.

At $T_t$ both phases have the same free energy, so the energy difference equals $T_t$ times the entropy difference. The latent heat absorbed on heating is
\begin{equation}
q=u(0)-u(\eta_t)=\frac38V\eta_t^2=0.375\times0.2149\,V=0.0806V .
\end{equation}
The entropy jump is $q/T_t=0.0983k$ per atom. Only $\eta_t^2\approx21\%$ of the full ordering energy $\frac38V$ appears as latent heat. The rest is absorbed below $T_t$, while $\eta$ falls from $1$ to $0.464$.

Relative to these values, the truncated theory puts the temperature only $3\%$ too low, but the jump $47\%$ and the latent heat $72\%$ too low. A good transition temperature is therefore no evidence for a good latent heat.

For the given pair energies,
\begin{equation}
V=-0.0100-0.0120+0.0250=0.0030\ \text{hartree}.
\end{equation}
Thus $kT_t=0.00246$ hartree, or $T_t\approx777$ K. The latent heat is $2.42\times10^{-4}$ hartree per atom, or $0.635$ kJ per mole of atoms.

\section{Metastability and the cold limit}

Ordered stationary states satisfy $V/kT=L/(4\eta)$. At such a state,
\begin{equation}
\Delta f''=-\frac34V+\frac{3}{16}kT\,L'
=\frac{3kT}{16\eta}(\eta L'-L)=\frac{3kT}{16\eta}D' .
\end{equation}
The ordered minimum disappears where $D'=0$, at $\eta=0.3455$ and $kT_+=0.8285V$. Uniform order can thus be superheated to about $785$ K, and disorder can be supercooled to $T_s\approx710$ K. At $T_t$ the two minima are separated by a maximum of height $4.1\times10^{-4}V$ per atom. This is the cost of changing the whole crystal uniformly; it is not a nucleation barrier, which would require an interface energy.

At low temperature put $\delta=1-\eta\ll1$. Equation~\eqref{eq:L} becomes $L\approx\ln[16/(3\delta^2)]$, and stationarity gives
\begin{equation}
\frac{4V}{kT}\approx\ln\frac{16}{3\delta^2},\qquad
\delta\approx\frac{4}{\sqrt3}\,e^{-2V/kT}.
\end{equation}
This has a direct meaning. A B atom on an $\alpha$ site has four $\beta$ neighbours occupied by B, while on its own sublattice it has none. A well-separated pair of wrongly placed atoms therefore costs $4V$. Their site fractions are $\delta/4$ on $\alpha$ and $3\delta/4$ on $\beta$, and the product $3\delta^2/16$ equals $e^{-4V/kT}$. At $T=0.6T_t$, where $V/kT=2.03$, the limit gives $\delta\approx0.040$; the full equation gives $0.047$. The leading term is still about $15\%$ low there.

\section{Could another ordered state win?}

So far three sublattices were assumed equal. Let all four B fractions $c_i$ vary, with $\sum_ic_i=1$. Each site has four neighbours on each other sublattice, so every pair of sublattices contributes one bond per atom. Using $\sum_{i<j}c_ic_j=\frac12[(\sum_i c_i)^2-\sum_i c_i^2]$,
\begin{equation}
f=\frac V2\left[\Big(\sum_i c_i\Big)^2-\sum_i c_i^2\right]+\frac{kT}{4}\sum_i m(c_i).
\label{eq:four}
\end{equation}
At fixed composition this is a constant plus $\sum_i\phi(c_i)$, where
\begin{equation}
\phi''(c)=-V+\frac{kT}{4c(1-c)} .
\end{equation}
For $kT\ge V$, $\phi$ is convex and the minimum is disorder. For $kT<V$, $\phi$ is concave between $b$ and $1-b$, where $b(1-b)=kT/4V$ and $b<\frac12$. Call fractions up to $b$ low, those strictly between $b$ and $1-b$ middle, and the rest high.

Two middle fractions cannot occur at a minimum, since raising one and lowering the other by the same small amount reduces $f$. Two high fractions would sum to at least $2(1-b)>1$. One high and one middle fraction would sum to more than $(1-b)+b=1$. At least three fractions are therefore low. Stationarity requires equal $\phi'(c_i)$, and $\phi'$ is strictly increasing on the low range, so all low fractions are equal. The minimum is either disorder or L1$_2$ with one B-rich sublattice. Within four-sublattice mean field at this composition, no other order intervenes.

\section{If the composition may vary}

The temperature $T_t$ compares uniform phases of equal composition. Equilibrium between phases that can exchange atoms also requires equal chemical potentials. From equation~\eqref{eq:four},
\begin{equation}
\frac{\partial f}{\partial c_i}=V\Big(\sum_jc_j-c_i\Big)+\frac{kT}{4}\ln\frac{c_i}{1-c_i}.
\end{equation}
In an equilibrium state this is the same for every $i$. Raising the mean B fraction $c$ by $dc$ raises $\sum_i c_i$ by $4\,dc$, so
\begin{equation}
\mu=\frac{df}{dc}=4V\Big(\sum_jc_j-c_i\Big)+kT\ln\frac{c_i}{1-c_i},
\end{equation}
apart from a constant common to both phases. At $T_t$, disorder has $c_i=\frac14$, while the ordered phase has $c_\alpha=0.1341$:
\begin{align}
\mu_{\rm dis}/V&=3+0.8201\ln\tfrac13=2.099,\\
\mu_{\rm ord}/V&=4(0.8659)+0.8201\ln\frac{0.1341}{0.8659}=1.934 .
\end{align}
They differ, so the two phases are not in full equilibrium at $T_t$. A mixture of B-poorer disorder and B-richer order has a lower free energy.

The limits of the mixture follow from tangents to the free energy as a function of composition. On heating, the ordered phase at $c=\frac14$ begins to separate when its tangent
\begin{equation}
f_{\rm ord}+\mu_{\rm ord}\,(c-\tfrac14)
\end{equation}
touches the disordered curve. This happens at $kT=0.808V$, where the new disordered phase has $c=0.237$. On cooling, the tangent at the disordered phase first touches an ordered state at $kT=0.829V$, where that state has $c=0.261$. For the model alloy, coexistence extends from about $766$ to $785$ K, an interval of $19$ K that contains $T_t$. A search over a grid of four-sublattice occupations found no state below either limiting tangent.

The jump and the latent heat found above thus apply when diffusion over long distances is too slow to separate the phases, while local exchange of atoms still permits ordering. With full equilibration, the transformation is spread over the interval and its heat is not absorbed at a single temperature.

The independence of site occupations remains the main approximation. It gives the disordered phase no short-range order, and hence no energy gain from correlations between neighbours. The values of $T_t$, $\eta_t$ and $q$ are those of this mean-field model, and the digits quoted measure how accurately it was solved, not how well it describes an alloy. The numerical output gives the values used here.

\section*{What the check program prints}
Values printed by the check:
\begin{verbatim}
MODEL INPUT
E_AA, E_BB, E_AB = -0.0100, -0.0120, -0.0125 hartree
V = 0.0030 hartree
TRANSITION AT FIXED UNIFORM COMPOSITION 1/4
entropy of disorder sigma(0) = 0.56234 k per atom
order-parameter jump eta_t = 0.46358
same jump, brute-force minimization = 0.4636
L(eta_t) = 2.26097
g(eta_t) = V/(k T_t) = 1.21930
k T_t / V = 0.82014
same, brute-force minimization = 0.82014
T_t / T_s = 1.09353
c_alpha, c_beta at T_t = 0.13411, 0.59768
latent heat / V = 0.08059 per atom
same, from temperature derivative = 0.08059 per atom
entropy jump = 0.09826 k per atom
latent heat / full ordering energy = 0.2149
METASTABILITY
k T_s / V = 0.75000 (disorder unstable below)
k T_plus / V = 0.82854 (order unstable above)
eta at T_plus = 0.34550
eta at top of barrier, T = T_t: 0.22781
barrier / V at T_t = 4.142e-04 per atom
eta at T = 0.95 T_t: 0.6261
eta at T = 0.80 T_t: 0.8332
eta at T = 0.60 T_t: 0.9531
QUARTIC LANDAU TRUNCATION
jump = 0.24490, k T / V = 0.79317
latent heat / V = 0.02249 per atom
IF PHASE SEPARATION IS ALLOWED
mu / V at T_t, disordered = 2.0990
mu / V at T_t, ordered = 1.9339
coexistence from k T / V = 0.80832 to 0.82861
B fraction of first disordered phase on heating = 0.2372
B fraction of first ordered phase on cooling = 0.2609
MODEL ALLOY IN UNITS
k T_t = 0.002460 hartree
T_t = 776.9 K
T_s = 710.5 K, T_plus = 784.9 K
coexistence: 765.7 K to 785.0 K
latent heat = 2.4177e-04 hartree per atom
latent heat = 0.6348 kJ per mole of atoms
no test failed
\end{verbatim}

Numerical values quoted here were computed with a short program.
